**Complexed sensitizer fraction from fluorescence intensity and lifetime**

The program tests x = 1 − (τ₀/τ)/(F₀/F), where x is the fraction of sensitizers in nonfluorescent ground-state complexes, F and τ are the fluorescence intensity and lifetime with generator, and the subscript 0 means without it. For F₀/F = 3 and τ₀/τ = 2 the output gives x = 1/3. A four-state rate matrix, solved for steady light and for decay after a pulse, is asserted to reproduce this formula, the product form of the Stern–Volmer law and the binding law at three generator concentrations. The fates of absorbed photons are asserted from the fluxes of the same matrix, and the error formula is compared with random sampling. Further assertions compare the absorption correction with integration over depth, the Collins–Kimball rate with a numerical solution of the diffusion equation, and the Perrin formula with random placement of generators. For the example's solution, the output shows shifts of x of about 0.02 to 0.03 from absorption, early diffusional quenching and escape from the complex, each taken alone. For a rigid film with 200 mM generator and a quenching radius of 1.0 nm, it shows a static fraction of 0.40 without any binding, if generators are placed as points that may even lie within the sensitizer's own volume.

## Verification by program

```python
"""
Result under test: x = 1 - (tau0/tau)/(F0/F), the fraction of sensitizers in
nonfluorescent ground-state complexes, so F0/F = 3 and tau0/tau = 2 give 1/3.
F, tau: fluorescence intensity and lifetime; suffix 0: no generator present.
Q: generator concentration; kq: collisional quenching constant;
KD = kq*tau0; KS: association constant of the 1:1 complex.
Internal units: ns, nm, mM (1 mM = 1 mol/m^3).
"""
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import erfcx


def complex_fraction(intensity_ratio, lifetime_ratio):
    return 1 - lifetime_ratio / intensity_ratio


# Posed ratios and rough typical solution parameters
ratio_F, ratio_tau = 3, 2
tau0 = 10.0             # ns
Q = 10.0                # mM
sensitizer = 0.02       # mM
x_exact = complex_fraction(Fraction(ratio_F), Fraction(ratio_tau))
x = float(x_exact)
KD = (ratio_tau - 1) / Q                 # 1/mM
kq = KD / tau0                           # 1/(mM ns)
KS = (ratio_F / ratio_tau - 1) / Q       # 1/mM

# Four-state kinetics: 0 free, 1 complex, 2 excited free, 3 excited complex
complex_decay = 20.0    # 1/ns, nonradiative return of the excited complex
pump = 1e-7             # 1/ns, weak excitation


def rate_matrix(conc, light, escape=0.0):
    k_on = 0.01         # 1/(mM ns)
    m = np.zeros((4, 4))                 # m[to, from]
    m[1, 0] = k_on * conc
    m[0, 1] = k_on / KS
    m[2, 0] = light
    m[3, 1] = light
    m[0, 2] = 1 / tau0 + kq * conc
    m[1, 3] = complex_decay
    m[2, 3] = escape
    return m - np.diag(m.sum(axis=0))


def steady_state(conc, light, escape=0.0):
    m = rate_matrix(conc, light, escape)
    m[0, :] = 1.0                        # replace one row by normalization
    return np.linalg.solve(m, np.array([1.0, 0.0, 0.0, 0.0]))


def simulated_experiment(conc, escape=0.0):
    dark = steady_state(conc, 0.0, escape)
    lit = steady_state(conc, pump, escape)
    reference = steady_state(0.0, pump, escape)
    pulse = np.array([0.99 * dark[0], 0.99 * dark[1],
                      0.01 * dark[0], 0.01 * dark[1]])
    dark_matrix = rate_matrix(conc, 0.0, escape)
    early = (expm(2.0 * dark_matrix) @ pulse)[2]
    late = (expm(4.0 * dark_matrix) @ pulse)[2]
    lifetime = 2.0 / np.log(early / late)
    return reference[2] / lit[2], tau0 / lifetime, dark[1], lit


for conc in (2.0, 10.0, 30.0):
    sim_F, sim_tau, bound, _ = simulated_experiment(conc)
    assert abs(complex_fraction(sim_F, sim_tau) - bound) < 1e-5
    assert abs(sim_F / ((1 + KD * conc) * (1 + KS * conc)) - 1) < 1e-5
    assert abs(sim_tau - (1 + KD * conc)) < 1e-6
    assert abs(bound - KS * conc / (1 + KS * conc)) < 1e-9

sim_F, sim_tau, sim_x, lit = simulated_experiment(Q)
assert abs(sim_F - ratio_F) < 1e-4 and abs(sim_tau - ratio_tau) < 1e-6
assert abs(sim_x - x) < 1e-9

# Fates of absorbed photons, from the fluxes of the rate matrix
absorbed = pump * (lit[0] + lit[1])
fate_static = complex_decay * lit[3] / absorbed
fate_dynamic = kq * Q * lit[2] / absorbed
fate_natural = lit[2] / tau0 / absorbed
assert abs(fate_static - x) < 1e-5
assert abs(fate_dynamic - (1 - x) * (1 - 1 / ratio_tau)) < 1e-5
assert abs(fate_natural - 1 / ratio_F) < 1e-5

# Propagation of measurement errors
rel_F, rel_tau = 0.05, 0.03
sigma_x = (1 - x) * np.hypot(rel_F, rel_tau)
rng = np.random.default_rng(7)
noisy_F = ratio_F * (1 + rel_F * rng.standard_normal(200000))
noisy_tau = ratio_tau * (1 + rel_tau * rng.standard_normal(200000))
sampled_sigma = np.std(complex_fraction(noisy_F, noisy_tau))
assert abs(sampled_sigma / sigma_x - 1) < 0.03   # second-order terms, sampling

# Generator tied up in complexes: exact mass balance
bound_conc = brentq(lambda c: c - KS * (sensitizer - c) * (Q - c),
                    0.0, sensitizer, xtol=1e-15)
x_depleted = bound_conc / sensitizer
assert abs(x_depleted - x) < 1e-3

# Changed absorption of the exciting light (decadic absorbances)
eps_sens, eps_gen, path = 6000.0, 1.0, 1.0       # 1/(M cm), 1/(M cm), cm
complex_absorptivity = 1.5                       # relative to free sensitizer
A_sens = eps_sens * sensitizer * 1e-3 * path
A_gen = eps_gen * Q * 1e-3 * path


def absorbed_per_absorbance(A):
    return (1 - 10 ** (-A)) / A


def apparent_with_absorption(A, A_generator):
    A_total = A * (1 - x + complex_absorptivity * x) + A_generator
    correction = absorbed_per_absorbance(A_total) / absorbed_per_absorbance(A)
    return 1 - (1 - x) * correction


def apparent_by_slab_integration(A, A_generator):
    ln10 = np.log(10)
    total = ln10 * (A * (1 - x) + complex_absorptivity * A * x + A_generator)
    with_gen = quad(lambda z: ln10 * A * (1 - x) * np.exp(-total * z), 0, 1)[0]
    without = quad(lambda z: ln10 * A * np.exp(-ln10 * A * z), 0, 1)[0]
    return 1 - with_gen / without


A_thick = 3.0
for A_test, A_other in ((1e-4, 0.0), (A_sens, A_gen), (A_thick, 0.0)):
    assert abs(apparent_with_absorption(A_test, A_other)
               - apparent_by_slab_integration(A_test, A_other)) < 1e-8
# In a thin sample the absorptivity of the complex drops out
assert abs(apparent_by_slab_integration(1e-4, 0.0) - x) < 1e-4
x_dilute_cell = apparent_with_absorption(A_sens, A_gen)
x_thick_cell = apparent_with_absorption(A_thick, 0.0)

# Early-time diffusional quenching (Collins-Kimball rate)
temperature, viscosity, contact = 298.0, 0.35e-3, 0.7   # K, Pa s, nm
k_diff = 8 * const.R * temperature / (3 * viscosity) * 1e-9   # 1/(mM ns)
diffusion = k_diff * 1e9 / (4 * np.pi * contact * 1e-9 * const.N_A) * 1e9
assert kq < k_diff
k_act = 1 / (1 / kq - 1 / k_diff)
h = k_act / k_diff


def rate_relative_to_late(t_reduced):
    return 1 + h * erfcx((1 + h) * np.sqrt(t_reduced))


# Radial diffusion solved by implicit steps; v = r*(1 - local concentration)
dr, dt, points = 0.02, 0.005, 1501
bands = np.zeros((3, points))
bands[0, 1:] = -dt / dr**2
bands[1, :] = 1 + 2 * dt / dr**2
bands[2, :-1] = -dt / dr**2
bands[0, 1] = -2 * dt / dr**2
bands[1, 0] += 2 * dt * (1 + h) / dr
v = np.zeros(points)
for step in range(1, 2001):
    source = v.copy()
    source[0] += 2 * dt * h / dr
    v = solve_banded((1, 1), bands, source)
    if step in (200, 600, 2000):
        numerical = k_act * (1 - v[0]) / kq
        assert abs(numerical / rate_relative_to_late(step * dt) - 1) < 5e-3

root_t = np.linspace(0, np.sqrt(200.0), 20001)
time = root_t**2
k_time = kq * rate_relative_to_late(diffusion * time / contact**2)
quenching = Q * cumulative_trapezoid(k_time * 2 * root_t, root_t, initial=0)
survival = np.exp(-time / tau0 - quenching)
free_yield = trapezoid(survival * 2 * root_t, root_t) / tau0
false_static = 1 - free_yield * ratio_tau
x_transient = 1 - 1 / (ratio_F * free_yield)
assert 0 < false_static < x and 0 < x_transient < x

# Escape of excited sensitizers from the complex
escape_rate = 1.0       # 1/ns
esc_F, esc_tau, esc_bound, _ = simulated_experiment(Q, escape_rate)
escape_yield = escape_rate / (escape_rate + complex_decay)
x_escape = complex_fraction(esc_F, esc_tau)
assert abs(x_escape - esc_bound * (1 - escape_yield)) < 1e-4

# Rigid film: chance neighbours without any binding (Perrin model)
film_conc, film_radius = 200.0, 1.0              # mM, nm
density = film_conc * const.N_A * 1e-27          # 1/nm^3
mean_neighbours = density * 4 * np.pi * film_radius**3 / 3
film_static = 1 - np.exp(-mean_neighbours)
count = 50000
box = (count / density) ** (1 / 3)
tree = cKDTree(rng.random((count, 3)) * box, boxsize=box)
nearest = tree.query(rng.random((100000, 3)) * box)[0]
sampled_static = np.mean(nearest < film_radius)
assert abs(sampled_static - film_static) < 0.012   # sampling noise

M = 1e3                 # converts 1/mM to 1/M
print(f"Intensity ratio F0/F (input): {ratio_F}")
print(f"Lifetime ratio tau0/tau (input): {ratio_tau}")
print(f"Complexed fraction x, exact: {x_exact}")
print(f"Complexed fraction x, decimal: {x:.4f}")
print(f"Unquenched lifetime tau0: {tau0:.1f} ns")
print(f"Quenched lifetime tau: {tau0 / ratio_tau:.1f} ns")
print(f"Generator concentration: {Q:.1f} mM")
print(f"Sensitizer concentration: {sensitizer:.3f} mM")
print(f"Dynamic constant KD: {KD * M:.1f} 1/M")
print(f"Quenching constant kq: {kq * 1e12:.2e} 1/(M s)")
print(f"Association constant KS: {KS * M:.1f} 1/M")
print(f"Static factor 1+KS[Q]: {1 + KS * Q:.3f}")
print(f"Rate matrix, F0/F: {sim_F:.4f}")
print(f"Rate matrix, tau0/tau: {sim_tau:.4f}")
print(f"Rate matrix, complexed fraction: {sim_x:.4f}")
print(f"Photons absorbed by complexes: {fate_static:.4f}")
print(f"Photons quenched by collision: {fate_dynamic:.4f}")
print(f"Photons decaying as without generator: {fate_natural:.4f}")
print(f"Assumed relative error of F0/F: {100 * rel_F:.0f} %")
print(f"Assumed relative error of tau0/tau: {100 * rel_tau:.0f} %")
print(f"Standard error of x, formula: {sigma_x:.4f}")
print(f"Standard error of x, sampled: {sampled_sigma:.4f}")
print(f"Concentration of complexes: {bound_conc:.5f} mM")
print(f"x with generator depletion: {x_depleted:.5f}")
print(f"Sensitizer absorptivity: {eps_sens:.0f} 1/(M cm)")
print(f"Generator absorptivity: {eps_gen:.1f} 1/(M cm)")
print(f"Optical path: {path:.1f} cm")
print(f"Complex/free absorptivity ratio: {complex_absorptivity:.1f}")
print(f"Sensitizer absorbance (decadic): {A_sens:.3f}")
print(f"Generator absorbance (decadic): {A_gen:.3f}")
print(f"Apparent x in this cell, true x 1/3: {x_dilute_cell:.4f}")
print(f"Absorbance of thick cell (decadic): {A_thick:.1f}")
print(f"Apparent x in thick cell, true x 1/3: {x_thick_cell:.4f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Solvent viscosity: {viscosity * 1e3:.2f} mPa s")
print(f"Contact distance: {contact:.1f} nm")
print(f"Diffusion-limited constant: {k_diff * 1e12:.2e} 1/(M s)")
print(f"Mutual diffusion coefficient: {diffusion:.2f} nm^2/ns")
print(f"Activation constant at contact: {k_act * 1e12:.2e} 1/(M s)")
print(f"Free-sensitizer F/F0 with transient: {free_yield:.4f}")
print(f"False static fraction, no complexes, late-limit tau: {false_static:.4f}")
print(f"x corrected for transient, late-limit tau: {x_transient:.4f}")
print(f"Complex nonradiative decay rate: {complex_decay:.1f} 1/ns")
print(f"Escape rate from excited complex: {escape_rate:.1f} 1/ns")
print(f"Escape probability: {escape_yield:.4f}")
print(f"Apparent x with escape, true x 1/3: {x_escape:.4f}")
print(f"Film generator concentration: {film_conc:.0f} mM")
print(f"Film quenching radius: {film_radius:.1f} nm")
print(f"Film mean neighbours in sphere: {mean_neighbours:.3f}")
print(f"Film static fraction, no binding: {film_static:.4f}")
print(f"Film static fraction, sampled: {sampled_static:.4f}")
print("all tests passed")
```

Running it gives:

```
Intensity ratio F0/F (input): 3
Lifetime ratio tau0/tau (input): 2
Complexed fraction x, exact: 1/3
Complexed fraction x, decimal: 0.3333
Unquenched lifetime tau0: 10.0 ns
Quenched lifetime tau: 5.0 ns
Generator concentration: 10.0 mM
Sensitizer concentration: 0.020 mM
Dynamic constant KD: 100.0 1/M
Quenching constant kq: 1.00e+10 1/(M s)
Association constant KS: 50.0 1/M
Static factor 1+KS[Q]: 1.500
Rate matrix, F0/F: 3.0000
Rate matrix, tau0/tau: 2.0000
Rate matrix, complexed fraction: 0.3333
Photons absorbed by complexes: 0.3333
Photons quenched by collision: 0.3333
Photons decaying as without generator: 0.3333
Assumed relative error of F0/F: 5 %
Assumed relative error of tau0/tau: 3 %
Standard error of x, formula: 0.0389
Standard error of x, sampled: 0.0392
Concentration of complexes: 0.00666 mM
x with generator depletion: 0.33319
Sensitizer absorptivity: 6000 1/(M cm)
Generator absorptivity: 1.0 1/(M cm)
Optical path: 1.0 cm
Complex/free absorptivity ratio: 1.5
Sensitizer absorbance (decadic): 0.120
Generator absorbance (decadic): 0.010
Apparent x in this cell, true x 1/3: 0.3548
Absorbance of thick cell (decadic): 3.0
Apparent x in thick cell, true x 1/3: 0.4282
Temperature: 298 K
Solvent viscosity: 0.35 mPa s
Contact distance: 0.7 nm
Diffusion-limited constant: 1.89e+10 1/(M s)
Mutual diffusion coefficient: 3.56 nm^2/ns
Activation constant at contact: 2.13e+10 1/(M s)
Free-sensitizer F/F0 with transient: 0.4802
False static fraction, no complexes, late-limit tau: 0.0397
x corrected for transient, late-limit tau: 0.3058
Complex nonradiative decay rate: 20.0 1/ns
Escape rate from excited complex: 1.0 1/ns
Escape probability: 0.0476
Apparent x with escape, true x 1/3: 0.3175
Film generator concentration: 200 mM
Film quenching radius: 1.0 nm
Film mean neighbours in sphere: 0.505
Film static fraction, no binding: 0.3962
Film static fraction, sampled: 0.3969
all tests passed
```
